# The Goldhammer-Herzfeld criterion tested with free-atom polarizabilities

Suppose that a solid is treated as a collection of neutral atoms, each of which responds to an electric field as it would alone. If an atom has polarizability \(\alpha\) and there are \(n\) atoms per unit volume, adding the dipoles gives, in Gaussian units,

\[
\varepsilon=1+4\pi n\alpha .
\]

This is finite at every finite density. Copper and sulfur then differ by degree, and nothing in the formula suggests that one of them conducts. What is missing is feedback: each atom also feels the dipoles around it. The Goldhammer-Herzfeld criterion asks when this feedback becomes strong enough to destroy the picture of separately bound electrons.

## The estimate

A conducting sphere of radius \(r_0\) serves as a crude atom. In a uniform field \(E\), the outside potential is

\[
\phi=-Er\cos\theta+\frac{p\cos\theta}{r^2}.
\]

It must be constant on the surface, so \(p=r_0^3E\) and \(\alpha=r_0^3\). Polarizability in Gaussian units is a volume, and the sphere belonging to it has volume \(4\pi\alpha/3\). For one mole of atoms this gives the molar refractivity in the static limit,

\[
R=\frac{4\pi}{3}N_A\alpha .
\]

Let \(M\) be the molar mass of atoms, \(\rho\) the density and \(V=M/\rho\) the molar volume. Since \(n=N_A/V\),

\[
x\equiv\frac RV=\frac{4\pi}{3}n\alpha=\frac{4\pi}{3}N_A\frac{\alpha\rho}{M}.
\]

The criterion calls an element a metal if \(x>1\), that is, if the polarizability spheres have more volume than the material.

Nickel shows the size of the numbers. Its computed free-atom polarizability is \(63.90\,a_0^3\), or \(9.47\) Å\(^3\). With \(\alpha\) in Å\(^3\), the prefactor of \(R\) is \(2.5225\) cm\(^3\)/mol, so

\[
R=2.5225\times9.47=23.89\ \mathrm{cm^3/mol}.
\]

A rough density of 8.9 g/cm\(^3\) gives

\[
V=\frac{58.69}{8.9}=6.59\ \mathrm{cm^3/mol},\qquad
\frac RV=\frac{23.89}{6.59}=3.62 .
\]

Nickel is classified as a metal, by a wide margin. With this polarizability, setting \(V=R\) gives the critical density \(M/R=58.69/23.89=2.46\) g/cm\(^3\), about 28% of the actual density.

The estimate carries its own warning. Equal spheres that merely touch leave gaps, so they cannot fill space without overlapping. At \(R=V\) the atoms, pictured this way, are no longer separate.

## The local field

The controlled version needs a definite model: identical, isotropic, linearly polarizable points on sites of cubic symmetry, with no electron overlap. Let \(E\) be the macroscopic field and \(P\) the dipole moment per unit volume.

Draw a sphere around one atom, large compared with the atomic spacing. Dipoles outside it may be replaced by a continuous polarization. Their field at the centre is the full macroscopic field minus the field that a uniformly polarized sphere would produce there.

To find the latter, represent the sphere by two balls of charge density \(+\rho_c\) and \(-\rho_c\), with centres at \(+\mathbf d/2\) and \(-\mathbf d/2\). By Gauss's law, the field inside a uniformly charged ball is \(4\pi\rho_c/3\) times the vector from its centre. Hence

\[
\mathbf E_{\rm sphere}
=\frac{4\pi\rho_c}{3}
\left[\left(\mathbf r-\frac{\mathbf d}{2}\right)
-\left(\mathbf r+\frac{\mathbf d}{2}\right)\right]
=-\frac{4\pi}{3}\rho_c\mathbf d
=-\frac{4\pi}{3}\mathbf P .
\]

Subtracting this field adds \(+4\pi\mathbf P/3\). The discrete dipoles inside the sphere remain. For equal dipoles \(p\) along \(z\), the \(z\) component of their field at the centre is

\[
p\sum_j\frac{3z_j^2-r_j^2}{r_j^5}.
\]

Cubic symmetry makes the sums of \(x_j^2/r_j^5\), \(y_j^2/r_j^5\) and \(z_j^2/r_j^5\) equal. Each is one third of the sum of \(r_j^2/r_j^5\), so the expression vanishes. The perpendicular components contain the sums of \(x_jz_j/r_j^5\) and \(y_jz_j/r_j^5\), which change sign under half-turns about the \(x\) and \(y\) axes respectively and so vanish too. Therefore

\[
E_{\rm loc}=E+\frac{4\pi}{3}P .
\]

A long needle polarized along its axis tests the factor. Its only bound charges sit at the distant ends, so \(E\) is nearly zero at the centre, and the dipole sum should approach \(4\pi/3=4.189\) in units of \(p/a^3\), where \(a\) is the lattice constant. A direct sum over a simple cubic needle of radius \(8a\) and half-length \(300a\) gives 4.184. The ends explain the difference. Each carries a charge of about \(\pi(8a)^2P\), and together they reduce the field by

\[
\frac{2\pi(8)^2}{300^2}\simeq0.004
\]

in the same units.

## The dielectric constant

Each atom responds to the local field, so

\[
P=n\alpha\left(E+\frac{4\pi}{3}P\right).
\]

Collecting the terms in \(P\) gives

\[
P(1-x)=n\alpha E,\qquad P=\frac{n\alpha E}{1-x}.
\]

With \(\varepsilon=1+4\pi P/E\) and \(4\pi n\alpha=3x\),

\[
\varepsilon=1+\frac{3x}{1-x}=\frac{1+2x}{1-x}.
\]

Since \(\varepsilon-1=3x/(1-x)\) and \(\varepsilon+2=3/(1-x)\), this is the Clausius-Mossotti relation

\[
\frac{\varepsilon-1}{\varepsilon+2}=x=\frac RV .
\]

For \(x\ll1\) it reduces to \(\varepsilon\simeq1+3x=1+4\pi n\alpha\), the sum of independent responses. At \(x=1/2\) the formula gives \(\varepsilon=4\), whereas independent responses would give 2.5. Using the needle sum in place of \(4\pi/3\) gives 3.997. As \(x\) approaches 1 from below, \(\varepsilon\) diverges.

## What becomes unstable

The divergence has a mechanical meaning. Let one electron of charge \(-e\) and mass \(m\) be bound with frequency \(\omega_0\), and let \(u\) be its displacement:

\[
m\ddot u=-m\omega_0^2u-eE_{\rm loc}.
\]

In a static field, \(u=-eE_{\rm loc}/(m\omega_0^2)\). The dipole is \(p=-eu\), so

\[
\alpha=\frac{e^2}{m\omega_0^2}.
\]

Now consider a free oscillation in which \(P\) varies slowly in space and is perpendicular to its wavevector. Neglecting retardation, \(\nabla\times\mathbf E=0\). With no free charge, \(\nabla\cdot(\mathbf E+4\pi\mathbf P)=0\), and a transverse wave has \(\nabla\cdot\mathbf P=0\). The wave's \(\mathbf E\) then has neither curl nor divergence, so it vanishes. The local field is \(4\pi P/3\), with \(P=-neu\). Its force on the electron is

\[
-eE_{\rm loc}=+\frac{4\pi ne^2}{3}u .
\]

The positive sign matters: the neighbours push the electron further out. Thus

\[
\omega_T^2=\omega_0^2-\frac{4\pi ne^2}{3m}
=\omega_0^2(1-x).
\]

At \(x=0.75\), the frequency has fallen to half of \(\omega_0\). At \(x=1\), the restoring force is gone.

A longitudinal wave behaves differently. Its macroscopic field is \(E=-4\pi P\), so \(E_{\rm loc}=-8\pi P/3\). The force now has the opposite sign and twice the size:

\[
\omega_L^2=\omega_0^2(1+2x).
\]

This mode stiffens with density. The ratio \(\omega_L^2/\omega_T^2\) equals the static \(\varepsilon\) found above, so in this model the divergence of \(\varepsilon\) comes from the softening of the transverse mode.

For \(x>1\), the formula gives a negative static \(\varepsilon\). This does not describe a metal. It means that the state about which the equations were linearized is unstable. The harmonic model cannot say whether the electrons then become mobile or settle into a displaced, still insulating arrangement. Reading \(x>1\) as "metal" is an additional hypothesis.

Nor must the uniform mode be the first to soften. On a simple cubic lattice, let chains of dipoles along \(z\) alternate in sign like the squares of a chessboard. The direct sum for the local field is then \(5.353\,p/a^3\), larger than for parallel dipoles. A dipole sustains itself when \(5.353\,\alpha/a^3=1\). Because \(n=1/a^3\), this happens at

\[
x=\frac{4\pi/3}{5.353}=0.782 .
\]

The value 1 belongs to the uniform transverse mode. As a criterion for all structures, it sets a scale rather than a sharp boundary.

## Polarizabilities of real atoms

A real atom is not a single oscillator, but its static \(\alpha\) is well defined. Let \(W(F)\) be the energy of the atom in a uniform field \(F\). Since \(dW/dF=-p\) and \(p=\alpha F\) for a weak field,

\[
W(F)=W(0)-\frac12\alpha F^2,\qquad
\alpha\simeq\frac{2[W(0)-W(F)]}{F^2}.
\]

The energies come from restricted open-shell Hartree-Fock calculations in the def2-TZVPPD basis, with \(F=0.002\) atomic units. Antimony and bismuth have effective core potentials; the other atoms are treated with all electrons and without relativity. Spin-orbit coupling is omitted throughout.

An atom with a partly filled \(p\) shell can be anisotropic. If its one distinct \(p\) orbital lies along \(z\), the two perpendicular responses are equal, and the average over orientations is

\[
\alpha=\frac{\alpha_\parallel+2\alpha_\perp}{3}.
\]

A half-filled \(p\) shell needs no averaging. Nickel is taken in its \(3d^84s^2\) triplet \(F\) state with both holes in the \(e_g\) orbitals. That state has cubic symmetry, so its polarizability tensor is isotropic.

Several checks bear on these values. Hydrogen gives \(4.445\,a_0^3\), about 1% below the exact nonrelativistic \(9/2\,a_0^3\). For every element surveyed, the polarizability from the induced dipole agrees with that from the energy within 1%. Halving the field changes the sodium result by less than 1%.

Hartree-Fock omits electron correlation. Frozen-core CCSD in the same basis includes much of it, though not all, and lowers magnesium from 12.05 to 11.16 Å\(^3\), silicon from 5.65 to 5.39 Å\(^3\), and bismuth from 7.42 to 7.40 Å\(^3\). The changes are about 7%, 5% and 0.3% of the Hartree-Fock values. None of the three crosses \(R/V=1\). The other elements were not tested in this way, and their corrections can be larger: for zinc, correlation lowers \(\alpha\) by roughly 20%, which still leaves it well above the threshold.

## Comparison with the elements

The densities are rough two-figure inputs for ordinary solids, or for the cold liquids of nitrogen, oxygen and chlorine. Semimetals are first counted with the metals, and semiconductors with the nonmetals. The classification is then as follows; the full values are in the numerical output.

| Actual class | \(R/V>1\) | \(R/V<1\) |
|---|---|---|
| Metal or semimetal | Li, Be, Na, Mg, Al, Ni, Cu, Zn | graphite, As, Sb, Bi |
| Nonmetal | B, diamond, Si, Ge | N, O, P, S, Cl |

Thirteen of the 21 samples are classified correctly. The successes lie far from the threshold: the eight metals range from 2.13 for magnesium to 4.75 for lithium, and the five nonmetals from 0.12 for oxygen to 0.55 for white phosphorus. The eight failures lie between 0.84 and 1.74.

The score depends on the meaning of "metal". All four missed conductors are semimetals. If semimetals are counted as nonmetals, these misses become successes and the score rises to 17 of 21. The four false metals remain.

No single threshold can repair the first classification, because a nonmetal, boron, reaches 1.74 while a semimetal, arsenic, has 0.84. With the second definition, any threshold between 1.74 and 2.13 would separate the Hartree-Fock values perfectly. Even this window depends on the method: the correlation correction of roughly 20% for zinc would lower its value from 2.16 to about 1.7, practically level with boron's Hartree-Fock value. Such a threshold would also be fitted after seeing the answers. The derivation does not supply it, and 21 samples do not establish it.

## How secure are the verdicts?

Since \(R/V\) is proportional to \(\alpha\rho\), small relative errors add:

\[
\frac{\delta(R/V)}{R/V}\simeq\frac{\delta\alpha}{\alpha}+\frac{\delta\rho}{\rho}.
\]

Germanium, at 1.06, would cross the threshold if \(\alpha\) fell by about 6%. That is comparable to the correlation correction found for silicon, so its verdict is insecure. Silicon stays above the threshold with CCSD, at 1.11 instead of 1.17. Antimony, at 0.91, would need an increase of about 10%. Boron would need a decrease of more than 40%, far beyond the corrections found here, so its failure is unlikely to be a numerical accident.

Carbon gives a stronger result, which does not depend on the exact polarizability. Diamond and graphite contain the same free atom, with the same \(\alpha=1.77\) Å\(^3\) and the same \(M\). Their values of \(R/V\) differ only through density:

\[
\frac{(R/V)_{\rm diamond}}{(R/V)_{\rm graphite}}
=\frac{3.5}{2.3}=1.52 .
\]

The computed values are 1.30 and 0.86, so diamond is called a metal and graphite a nonmetal. Changing \(\alpha\) or the threshold could make both metals or both nonmetals. It could never make graphite alone a metal, because the denser form always has the larger \(R/V\). No rule that calls a material a metal when \(\alpha\rho/M\) exceeds a threshold can describe this pair correctly.

## Where the model stops

The cubic local field is not to blame for diamond, silicon and germanium. Their sites have tetrahedral symmetry, which also makes the three directional sums equal, so the derivation of \(4\pi P/3\) still holds for point dipoles. Graphite and the semimetals As, Sb and Bi are not cubic, and for them the isotropic local field is itself an approximation.

What the model lacks in every case is the sharing of electrons between atoms. A minimal example shows how sharing can oppose the criterion. Take two equal orbitals on neighbouring atoms, with energy zero and coupling \(-t\), where \(t>0\), and neglect their overlap integral. The energies \(\lambda\) satisfy

\[
\det\begin{pmatrix}-\lambda&-t\\-t&-\lambda\end{pmatrix}
=\lambda^2-t^2=0,
\qquad \lambda=\pm t .
\]

Two electrons fill the lower level, leaving a separation \(2t\) to the upper one. Bringing the atoms closer raises \(t\) and widens this separation, while the same compression raises \(R/V\). In a crystal both levels broaden into bands, and a gap survives if the broadening does not close it. This is a plausible reason why the covalent solids B, C, Si and Ge are insulating or semiconducting at \(R/V>1\). Conversely, a slight overlap of filled and empty bands can give a semimetal without any polarization instability. No band structure was calculated here, so both explanations remain interpretations.

For the molecular substances, the use of free atoms is also questionable, since bonding changes the polarizability. White phosphorus, the closest of them to the threshold, would need its effective \(\alpha\) to rise by a factor of about 1.8 to be called a metal.

The success for nickel should be read with the same care. Within the point-dipole model, which neglects electron overlap, a value of 3.62 says that nickel atoms with the Hartree-Fock polarizability used here, placed at the density of the solid, could not remain a stable set of separately polarizable units. It does not determine the conductivity, the \(d\) bands or the magnetism. In this sample, the criterion is informative when \(R/V\) is far from 1; near 1, and for covalent solids even well above it, the electronic structure has to be calculated.

## Numbers as computed

```
Needle sum, parallel dipoles (1/a^3): 4.184
Lorentz value 4 pi/3 (1/a^3): 4.189
Needle sum, alternating chains (1/a^3): 5.353
R/V at alternating-chain instability: 0.782
epsilon at R/V = 0.5: sum 3.997, formula 4.000
omega_T/omega_0 at R/V = 0.75: pole 0.500, sum 0.501
H polarizability (a0^3): 4.445; exact 9/2
R per unit alpha (cm^3/mol per A^3): 2.5225
Density inputs are rough; alpha is ROHF/def2-TZVPPD
sample      rho g/cm3  V cm3/mol alpha A^3 R cm3/mol  R/V  real  called
Li              0.53      13.09     24.63     62.13   4.75  metal metal
Be              1.80       5.01      6.75     17.04   3.40  metal metal
B               2.30       4.70      3.24      8.18   1.74  non   metal
C diamond       3.50       3.43      1.77      4.47   1.30  non   metal
C graphite      2.30       5.22      1.77      4.47   0.86  metal non
N liquid        0.81      17.29      1.08      2.72   0.16  non   non
O liquid        1.10      14.54      0.70      1.77   0.12  non   non
Na              0.97      23.70     28.39     71.61   3.02  metal metal
Mg              1.70      14.30     12.05     30.40   2.13  metal metal
Al              2.70       9.99      8.88     22.39   2.24  metal metal
Si              2.30      12.21      5.65     14.26   1.17  non   metal
P white         1.80      17.21      3.73      9.40   0.55  non   non
S               2.10      15.27      2.84      7.16   0.47  non   non
Cl liquid       1.60      22.16      2.11      5.32   0.24  non   non
Ni              8.90       6.59      9.47     23.89   3.62  metal metal
Cu              9.00       7.06     11.23     28.33   4.01  metal metal
Zn              7.10       9.21      7.89     19.91   2.16  metal metal
Ge              5.30      13.70      5.78     14.57   1.06  non   metal
As              5.70      13.14      4.36     11.00   0.84  metal non
Sb              6.70      18.17      6.53     16.47   0.91  metal non
Bi              9.80      21.32      7.42     18.72   0.88  metal non
Correct: 13 of 21 samples
Nonmetals called metals: B, C diamond, Si, Ge
Metals or semimetals missed: C graphite, As, Sb, Bi
Smallest R/V among real metals and semimetals: 0.84
Largest R/V among real nonmetals: 1.74
Mg with CCSD: alpha 11.16 A^3, R/V 1.97
Si with CCSD: alpha 5.39 A^3, R/V 1.11
Bi with CCSD: alpha 7.40 A^3, R/V 0.88
Ni molar mass (g/mol): 58.69
Ni alpha (a0^3): 63.90
Ni critical density M/R (g/cm^3): 2.46
```
